Finite-Size Shift of the Dirac 1S Level by Interior–Exterior Matching, part 2

One 1S electron is bound to a uniformly charged sphere of radius R; the problem is the energy shift ΔE = E − γ from the point-nucleus level γ. Units are ħ = c = m = 1, so R means mR; a = Zα and γ = √(1 − a²). The potential V is −a/r outside and −u(x)/R inside, with x = r/R and u = a(3 − x²)/2. The pair Ψ = (G, F) obeys

G′ = G/r + (E − V + 1)F,
F′ = −F/r − (E − V − 1)G.  (2)

The point state Ψ₀ = (G₀, F₀) is

G₀ = N r^γ e^(−ar),  F₀ = c₊G₀,  E₀ = γ,  c± = (±γ − 1)/a.  (3)

N² = (1 + γ)(2a)^(2γ+1) / [2Γ(2γ + 1)].  (4)

With ρ = F(R)/G(R),

ΔE = G₀(R)G(R)(ρ − c₊) / ∫_R^∞ Ψ₀·Ψ dr.  (6)

Outside, Ψ combines a regular solution Ψ_reg ~ r^γ and an irregular one χ ~ r^(−γ):

Ψ(r; E) = A(E)Ψ_reg + B(E)χ.  (7)

ΔE = −(2γN/a) B [1 + O(ΔE)].  (8)

Inside, G and F are written g(x), f(x):

g′ = g/x + [u + R(1 + E)]f,
f′ = −f/x − [u − R(1 − E)]g.  (9)

At R = 0, g = Σ p_k x^(2k+1) and f = Σ q_k x^(2k+2), with p₀ = 1 and

2k p_k = (a/2)(3q_(k−1) − q_(k−2)),
(2k + 3)q_k = −(a/2)(3p_k − p_(k−1)),  (10)

where negative-index coefficients are zero. Matching at R, with ρ₀ = f(1)/g(1) at R = 0, gives

ΔE = (2γN/a) G₀(R)(ρ − c₊) / [ρχ_G(R) − χ_F(R)] · [1 + O(ΔE)].  (11)

ΔE → C(a)(2aR)^(2γ),
C(a) = [2γ(1 + γ)/Γ(2γ + 1)] · (1 − γ + aρ₀)/(1 + γ + aρ₀).  (12)

For small a, with ψ = Γ′/Γ and ρ⁽¹⁾ the first-order part of f/g,

ρ⁽¹⁾(x) = −(a/2)(x − x³/5),  ρ⁽¹⁾(1) = −2a/5.  (14)

C = (a²/10)[1 + f₀a² + O(a⁴)],  f₀ = 10(1/8 − 736/17325) − 3/10 + ψ(3) = 1.44796.  (15)

ΔE → (2/5)a⁴R².  (16)

In first-order perturbation theory C_PT replaces C.

**Part II. The first correction and the test at Z = 82**

The units are ħ = c = m = 1, a = Zα < 1, γ = √(1 − a²), c± = (±γ − 1)/a, and x = r/R. The point state is G₀ = N r^γ e^(−ar), F₀ = c₊G₀, with energy γ. The irregular Coulomb solution is χ = r^(−γ)[(1, c₋) + O(r)]. The interior functions g(x), f(x) obey (9) with u = a(3 − x²)/2, their surface ratio is ρ, and ρ₀ is its value at R = 0, with c₊ < ρ₀ < 0. The matching formula (11) gives ΔE = (2γN/a)G₀(R)(ρ − c₊)/(ρχ_G − χ_F) up to a relative O(ΔE), and its leading term is ΔE → C(2aR)^(2γ) with C given by (12).

A nucleus as heavy as lead has mR near 0.02, so terms of relative order R are at the percent level and must be kept if the law is to be tested sharply. They come from three places in (11): the exponential in G₀, the interior ratio ρ, and the next term of χ. The first is immediate, G₀(R) = N R^γ[1 − aR + O(R²)].

For the interior ratio, the full equations (9) give

ρ′ = −2ρ/x − [u − R(1 − E)] − [u + R(1 + E)]ρ².

Setting E = γ here costs an error of order RΔE, which is beyond the accuracy sought. Write ρ(x) = ρ₀(x) + Rρ₁(x) and collect the terms linear in R:

ρ₁′ = −(2/x + 2uρ₀)ρ₁ + (1 − γ) − (1 + γ)ρ₀².

The massless solution supplies the integrating factor. From g′ = g/x + uf one has (g²)′/g² = 2/x + 2uρ₀, so multiplying by g² turns the equation into (g²ρ₁)′ = (1 − γ)g² − (1 + γ)f², where g²ρ₀² = f² has been used. The product g²ρ₁ vanishes at x = 0, because g ~ x and ρ₁ is finite. Writing ρ₁ for the surface value,

ρ₁ = ∫₀¹ [(1 − γ)g² − (1 + γ)f²]dx / g(1)².  (18)

For the irregular solution at E = γ put χ_G = r^s(1 + g₁r) and χ_F = r^s(c₋ + f₁r) with s = −γ, and collect the terms of order r^s in (2) with V = −a/r. The first equation gives (s + 1)g₁ = g₁ + a f₁ + (1 + γ)c₋, and the second gives (s + 1)f₁ = −f₁ − a g₁ + (1 − γ). Rearranged,

−γ g₁ − a f₁ = (1 + γ)c₋,
a g₁ + (2 − γ)f₁ = 1 − γ.

The determinant is −γ(2 − γ) + a² = 1 − 2γ. Cramer's rule gives the numerator (1 + γ)(2 − γ)c₋ + a(1 − γ) for g₁. For f₁ it gives −γ(1 − γ) − a(1 + γ)c₋, and since ac₋ = −(1 + γ) this is −γ + γ² + (1 + γ)² = 1 + γ + 2γ². Thus

g₁ = [(1 + γ)(2 − γ)c₋ + a(1 − γ)]/(1 − 2γ),
f₁ = (1 + γ + 2γ²)/(1 − 2γ).  (19)

The numerator and denominator of (11) become

ρ − c₊ = (ρ₀ − c₊)[1 + Rρ₁/(ρ₀ − c₊)],
ρχ_G − χ_F = R^(−γ)[(ρ₀ + ρ₁R)(1 + g₁R) − c₋ − f₁R] = R^(−γ)(ρ₀ − c₋)[1 + R(ρ₁ + ρ₀g₁ − f₁)/(ρ₀ − c₋)],

each up to relative O(R²). Multiplying the three correction factors, the last one inverted,

ΔE = C(2aR)^(2γ)[1 + δ₁R + O(R^(2γ))],
δ₁ = −a + ρ₁/(ρ₀ − c₊) − (ρ₁ + ρ₀g₁ − f₁)/(ρ₀ − c₋).  (20)

The remainder contains two kinds of term: those of relative order ΔE ∝ R^(2γ) dropped in (8) and (11), and those of order R² from the three expansions. Since 2γ < 2 the first kind dominates as R → 0. For small a, however, the two powers differ by only 2 − 2γ ≈ a², so this dominance sets in only at extremely small R, and at ordinary radii the two kinds are comparable.

The order of the corrections depends on γ. For γ > 1/2 the term δ₁R is the largest as R → 0. For γ < 1/2 the R^(2γ) term is larger than δ₁R, but it still vanishes with R, so the leading law (12) survives. The boundary is a = √3/2, which lies between Z = 118 and Z = 119. There g₁ and f₁ have a pole, because the correction r^(1−γ) to χ has the same power as the regular solution r^γ. At γ = 1/2, where c₋ = −√3 and c₊ = −1/√3, the numerators in (19) are −9√3/4 + √3/4 = −2√3 and 2. Their ratio 2/(−2√3) equals c₊, so the combination ρ₀g₁ − f₁ has a residue proportional to ρ₀ − c₊, which is not zero, and δ₁ ≈ D/(1 − 2γ) with D ≠ 0. The eigenvalue at fixed R is continuous in a, so the coefficient of R^(2γ) must carry the opposite pole. Since R^(2γ) = R[1 + (2γ − 1)ln R + …], the sum D(R − R^(2γ))/(1 − 2γ) tends to D R ln R. Close to γ = 1/2 the term δ₁R is therefore not useful on its own. For a → 1 the exponent 2γ goes to zero, and R^(2γ) is small only if 2γ|ln R| is large, a condition that fails for any fixed R once γ is small enough. For a > 1 the exponent is imaginary, the state (3) does not exist, and there is no point level from which to measure a shift.

At small a a naive reading of (9) suggests trouble: the mass term R(1 + E) ≈ 2R was dropped against u ~ a, which seems to require R ≪ a. The limit of δ₁ shows that the first correction is smaller than R/a. In (18) take g → x, f → xρ⁽¹⁾ = −(a/2)(x² − x⁴/5) from (14), 1 − γ → a²/2 and 1 + γ → 2:

ρ₁ → (a²/2)∫₀¹ [x² − (x² − x⁴/5)²]dx = (a²/2)[1/3 − 1/5 + 2/35 − 1/225] = (a²/2)(525 − 315 + 90 − 7)/1575 = 293a²/3150.

Also c₊ → −a/2, so ρ₀ − c₊ → −2a/5 + a/2 = a/10, and the second term of δ₁ tends to 293a/315. With c₋ → −2/a, (19) gives g₁ → (2·1·(−2/a))/(−1) = 4/a and f₁ → 4/(−1) = −4. Then ρ₀g₁ − f₁ → −8/5 + 4 = 12/5, ρ₁ is negligible beside it, ρ₀ − c₋ → 2/a, and the third term tends to −6a/5. The sum is

δ₁ → a(−315 + 293 − 378)/315 = −400a/315 = −80a/63 = −1.26984 a.  (21)

The first correction is of order aR, the ratio of the nuclear radius to the Bohr radius 1/a. The mass terms inside the nucleus give no correction of order R/a, because R(1 + E) multiplies f, which is itself of order a·g, so it changes g′/g by an amount of order aR, and because R(1 − E) ≈ Ra²/2 is smaller than u by a factor of order aR. Their relative effect on the shift is the second term of δ₁R, 293aR/315, which is not small beside the whole first correction. The higher terms have not been derived, so the claim that the expansion remains good for R > a rests on a test: for Z = 1 with the model value mR = 0.05, for which mR/a = 6.85, the relative deviation of the high-precision shift from the leading law, divided by a·mR, is −1.2708, close to (21). At a = 0.01 and very small R the same quantity is −1.26989. The value (21) also coincides with the Friar term −(1/3)a⁵⟨r³⟩₍₂₎ of nonrelativistic theory divided by (16). Here ⟨r³⟩₍₂₎ is the mean cube of the distance between two points of the charge distribution, which quadrature gives as 1.523810 R³ for the uniform sphere, and −(1/3)(1.523810)/(2/5) = −1.26984. The Friar formula is not derived here and nothing else depends on it; the agreement is among the tests.

To test (20) down to very small R, the eigenvalue must be found without expansion. The exterior problem has a closed solution. Let λ = √(1 − E²), G = √(1 + E)(X + Y) and F = √(1 − E)(X − Y). Dividing the first equation of (2) by √(1 + E) and the second by √(1 − E), and using √((1 − E)/(1 + E)) = (1 − E)/λ and its inverse (1 + E)/λ,

X′ + Y′ = (X + Y)/r + λ(X − Y) + a(1 − E)(X − Y)/(λr),
X′ − Y′ = −(X − Y)/r + λ(X + Y) − a(1 + E)(X + Y)/(λr).

Half the sum and half the difference, with ν = aE/λ and μ = a/λ, are

X′ = λX − νX/r − (μ − 1)Y/r,
Y′ = −λY + νY/r + (μ + 1)X/r.

Set z = 2λr, X = e^(−z/2)z^γ ξ, Y = e^(−z/2)z^γ η and D_z = z d/dz. Since r d/dr acting on e^(−z/2)z^γ ξ gives e^(−z/2)z^γ(D_z − z/2 + γ)ξ, and λr = z/2,

(D_z − z + γ + ν)ξ = −(μ − 1)η,
(D_z + γ − ν)η = (μ + 1)ξ.

Applying the first operator to the second equation gives (D_z − z + γ + ν)(D_z + γ − ν)η = −(μ² − 1)η. The left side expands to [D_z² + 2γD_z + γ² − ν² − zD_z − z(γ − ν)]η. The constants cancel, because μ² − ν² = a²(1 − E²)/λ² = a² and γ² + a² = 1. With D_z² = z²d²/dz² + z d/dz, division by z leaves

zη″ + (2γ + 1 − z)η′ − (γ − ν)η = 0,

which is Kummer's equation with parameters A = γ − ν and b = 2γ + 1. Eliminating η instead produces one extra term −zξ, from D_z(zξ) = zξ + zD_zξ, so ξ obeys Kummer's equation with A + 1 in place of A. The solutions that grow no faster than a power are the Tricomi functions U(A, b, z) ~ z^(−A). Taking η = U(A, b, z), the first-order equation for ξ at large z reduces to −zξ ≈ −(μ − 1)η, which fixes the constant:

η = U(γ − ν, 2γ + 1, z),  ξ = (μ − 1)U(γ − ν + 1, 2γ + 1, z).  (22)

At E = γ one has λ = a, μ = 1 and ν = γ, so ξ = 0, η = 1, and (3) is recovered. The functions in (22) are smooth in E for |E| < 1, which is the property assumed in (7).

The closed form also checks (8). For non-integer b, with M the regular Kummer series,

U(A, b, z) = [Γ(1 − b)/Γ(A − b + 1)] M(A, b, z) + [Γ(b − 1)/Γ(A)] z^(1−b) M(A − b + 1, 2 − b, z).

Near E = γ, dν/dE = a/λ + aE²/λ³ = a/λ³ = 1/a² and dμ/dE = aE/λ³ = γ/a², so A ≈ −ΔE/a² and μ − 1 ≈ γΔE/a². Using 1/Γ(A) ≈ A and 1/Γ(A + 1) ≈ 1, the z^(−2γ) terms of ξ + η at small z add to Γ(2γ)z^(−2γ)(γ − 1)ΔE/a², beside a regular term equal to 1. With z = 2ar and (1 − γ)/a² = 1/(1 + γ) this means B/N = −ΔE Γ(2γ)(2a)^(−2γ)/(1 + γ). From (8) and (4), B/N = −aΔE/(2γN²) = −aΔE·2Γ(2γ + 1)/[2γ(1 + γ)(2a)^(2γ+1)], and Γ(2γ + 1) = 2γΓ(2γ) reduces this to the same expression. The shift enters these functions through A, that is through ΔE/a², the shift measured on the scale of the binding energy. The O(ΔE) terms are not simply A times a number of order one, however. The regular part of U carries the factor Γ(−2γ)/Γ(A − 2γ), whose relative change per unit A is −ψ(−2γ) at A = 0, and this grows as 1/(2 − 2γ) when γ → 1. For small a the resulting R^(2γ) term is largely cancelled by the R² term, whose coefficient contains a similar factor because the determinant n(n − 2γ) for χ equals 4(1 − γ) at n = 2.

The reference eigenvalue, called the exact shift below, is the root of F_ext g(1) − G_ext f(1) = 0, with the exterior functions from (22) at r = R and the interior ones from the series for the full equations (9), which is (10) with 3a/2 replaced by 3a/2 + R(1 + E) in the first recurrence and by 3a/2 − R(1 − E) in the second. It is solved in high-precision arithmetic. A second road uses no special functions: equations (2) are integrated numerically outward from near the origin and inward from large r, and E is adjusted until F/G agrees at r = 1/a. The numerical check, whose output follows this text, tests these two against each other and against the formulas.

The worked example is hydrogen-like lead, Z = 82, modelled as a uniform sphere. The rms charge radius of lead is roughly 5.5 fm, and that rough figure is taken as the input. From ⟨r²⟩ = 3R²/5, R = √(5/3) × 5.5 fm = 7.1005 fm, and with ħ/mc = 386.1593 fm, mR = 0.0183874. With 1/α = 137.035999, a = 0.5983829, γ = 0.8012103 and 2γ = 1.6024205. The point binding energy (1 − γ)mc² is 101581 eV. The scaling variable is 2amR = 0.0220054, and (2amR)^(2γ) = 2.208186 × 10⁻³. The digits carried below serve to compare methods within the model.

The recurrences (10) give p₀…p₄ = 1, −0.134273, 0.041215, −0.005835, 0.000631 and q₀…q₄ = −0.299191, 0.083942, −0.011024, 0.001952, −0.000210 (listed in the output as g_0..g_4 and f_0..f_4). The full sums are g(1) = 0.901667 and f(1) = −0.224513, so ρ₀ = −0.224513/0.901667 = −0.248998. This lies between c₊ = −0.332212 and zero, as proved, and c₋ = −3.010130. Then aρ₀ = −0.148996, and

1 − γ + aρ₀ = 0.198790 − 0.148996 = 0.049794,
1 + γ + aρ₀ = 1.801210 − 0.148996 = 1.652214.

With Γ(2γ + 1) = 1.432228,

C = (1.6024205 × 1.8012103/1.432228) × (0.049794/1.652214) = 2.01525 × 0.030138 = 0.060735,
ΔE(leading) = 0.060735 × 2.208186 × 10⁻³ = 1.34114 × 10⁻⁴ mc² = 68.53 eV,

using mc² = 510998.95 eV. For the correction, ∫g²dx = 0.291806 and ∫f²dx = 0.012008, so (18) gives

ρ₁ = (0.198790 × 0.291806 − 1.801210 × 0.012008)/0.901667² = (0.058008 − 0.021629)/0.813003 = 0.044747.

The predicted surface ratio ρ₀ + ρ₁mR = −0.248998 + 0.000823 = −0.248175 compares with −0.248173 from the integrated solution. Equation (19) gives g₁ = 10.59183 and f₁ = −5.12115. The second term of δ₁ is 0.044747/0.083214 = 0.5377. The third is −(0.044747 − 2.63734 + 5.12115)/2.761132 = −0.9158. Hence

δ₁ = −0.59838 + 0.53774 − 0.91577 = −0.97641,  δ₁mR = −0.017954,
ΔE(corrected) = 1.34114 × 10⁻⁴ × (1 − 0.017954) = 1.31706 × 10⁻⁴ mc² = 67.30 eV.

Direct integration gives 1.31673 × 10⁻⁴ mc² = 67.285 eV. The exact matching gives the same 67.285 eV, and so does identity (6) evaluated on the integrated solution. Relative to this value the leading law is 1.85 % too high and the corrected law 0.025 % too high.

The simpler estimates are far off at this Z. The nonrelativistic formula (16) gives 8.86 eV, smaller than the leading law by the factor 68.53/8.86 = 7.73. This factor is the product of the change in power, 2.208186 × 10⁻³/4.842388 × 10⁻⁴ = 4.56, and the change in coefficient, C/(a²/10) = 0.060735/0.035806 = 1.70. The expansion (15) truncated at f₀ would give 1 + 1.448 × 0.358 = 1.52 for the latter, so at Z = 82 the coefficient must be taken from (12). First-order perturbation theory with the full Dirac point function gives 87.48 eV, which is 30 % above the integrated value.

The power is tested by changing R at fixed Z. Direct integration gives 1.70878 eV at 0.1R, 0.129799 eV at 0.02R and 0.0427537 eV at 0.01R. The logarithmic slope between the last two is ln(0.129799/0.0427537)/ln 2 = 1.6022, against 2γ = 1.6024. The small deficit is predicted by (20): the correction factor changes by δ₁mR × (0.02 − 0.01) = −0.00018 over the interval, and dividing by ln 2 gives −0.00026. Between mR = 10⁻⁸ and 10⁻⁷ the exact shift has slope 1.6024205, equal to 2γ in the digits printed. The ratio of the exact shift to the leading law is 0.981803, 0.998192 and 0.999820 at R, 0.1R and 0.01R, so the deviation falls very nearly tenfold (by 10.06 and then 10.05) with each decade, as a term linear in R requires.

The remainder after the δ₁ term behaves less simply at these radii. The exact shift falls short of the corrected law by a relative 2.5 × 10⁻⁴ at R and 1.3 × 10⁻⁵ at 0.1R, a ratio near 20, whereas a pure R^(2γ) term would give about 40. At much smaller radii, between mR = 10⁻⁹ and 10⁻⁸, the remainder exponent is 1.6019, close to 2γ, so the asymptotic statement in (20) holds but has not set in at the physical radius. The derivation shows that an R² term is present beside the R^(2γ) term. Their coefficients are not derived here, but they can be fitted. Solving for the coefficients of the nine powers R^(n+2γk) up to R⁴ from the exact shift at nine radii between mR = 10⁻⁵ and 2.6 × 10⁻³ gives −0.408 R^(2γ) and +1.241 R² in the bracket of (20). At the physical radius these terms are −6.8 × 10⁻⁴ and +4.2 × 10⁻⁴, and at 0.1R they are −1.7 × 10⁻⁵ and +0.4 × 10⁻⁵. Their sums, −2.6 × 10⁻⁴ and −1.3 × 10⁻⁵, account for the ratio near 20. The 0.025 % accuracy at lead is therefore partly the result of a cancellation, and either term alone is larger.

The same formulas are tested at other charges by extracting δ₁ from the exact shift at very small R, which checks C and δ₁ together, since an error in C would swamp the extracted value. The formula gives δ₁ = −0.18698, −0.49411, −0.97641 and −1.63723 for Z = 20, 50, 82 and 100, and the extracted values are −0.18698, −0.49411, −0.97641 and −1.63721. For the model charge Z = 125, where 2γ = 0.8196 is below 1, the relative deviation from the leading law at mR = 10⁻¹⁴ is 8.35 × 10⁻¹², and it scales with exponent 0.8192, which is the R^(2γ) behaviour expected for γ < 1/2.

With the rough input radius the result of the uniform-sphere model should be quoted as about 67 eV. By (20) a relative change in the radius changes the shift by about 2γ times as much, so an uncertainty of 1 % in the rough input radius moves it by about 1.6 %, nearly as much as the whole δ₁ correction. The shape of the charge density enters through ρ₀ and hence C, but at fixed rms radius the change of C is largely offset by the change of R: a density proportional to 1 − r²/R² with the same rms radius of 5.5 fm gives a shift only 0.24 % lower. Nuclear recoil, radiative corrections and the polarization of the nucleus by the electron lie outside the static one-particle model treated here.

Computed values

```
1/alpha = 137.035999; mc^2 = 510998.95 eV; hbar/mc = 386.1593 fm
Z = 82; r_rms = 5.5 fm (rough); R = 7.1005 fm; mR = 0.0183874
a = 0.5983829; gamma = 0.8012103; 2gamma = 1.6024205
point binding energy = 101581.3 eV
2amR = 0.0220054; (2amR)^(2gamma) = 2.208186e-03; (2amR)^2 = 4.842388e-04
Gamma(2gamma+1) = 1.432228; N^2 = 1.003541 (m=1)
g_0..g_4 = 1.000000, -0.134273, 0.041215, -0.005835, 0.000631
f_0..f_4 = -0.299191, 0.083942, -0.011024, 0.001952, -0.000210
g(1) = 0.901667; f(1) = -0.224513; rho0 = -0.248998
c+ = -0.332212; c- = -3.010130
1-gamma+a rho0 = 0.049794; 1+gamma+a rho0 = 1.652214
C = 0.060735; a^2/10 = 0.035806; C_PT = 0.078155; C/C_PT = 0.77711
int g^2 = 0.291806; int f^2 = 0.012008; rho1 = 0.044747
g1 = 10.59183; f1 = -5.12115
delta1 = -0.59838 + 0.53774 + (-0.91577) = -0.97641; delta1*mR = -0.017954
nonrelativistic (2/5)a^4 R^2 = 8.8601 eV
first-order PT (quadrature) = 87.4833 eV
leading law = 1.341136e-04 mc^2 = 68.5319 eV
with delta1 = 1.317057e-04 mc^2 = 67.3015 eV
shooting = 1.316731e-04 mc^2 = 67.2848 eV
exact matching = 67.2848 eV; Wronskian identity = 67.2848 eV
rho at surface = -0.248173
relative error: leading 0.01853; with delta1 0.00025
R x 1: shooting 6.72848e+01 eV; exact/leading 0.981803; exact/corrected 0.9997524
R x 0.1: shooting 1.70878e+00 eV; exact/leading 0.998192; exact/corrected 0.9999874
R x 0.01: shooting 4.27537e-02 eV; exact/leading 0.999820; exact/corrected 0.9999996
R x 0.02: shooting 1.29799e-01 eV; exact/leading 0.999640; exact/corrected 0.9999989
slope dln(dE)/dlnR: shooting (0.01R,0.02R) 1.6022; exact (mR 1e-8,1e-7) 1.6024205
exact/PT at mR=1e-8: 0.77711; remainder exponent 1.6019
Z=20: 2gamma 1.97858; C 0.002197; C/C_PT 0.98905; delta1 -0.18698; from exact -0.18698
Z=50: 2gamma 1.86212; C 0.016169; C/C_PT 0.92727; delta1 -0.49411; from exact -0.49411
Z=82: 2gamma 1.60242; C 0.060735; C/C_PT 0.77711; delta1 -0.97641; from exact -0.97641
Z=100: 2gamma 1.36746; C 0.117027; C/C_PT 0.62995; delta1 -1.63723; from exact -1.63721
Z=125: 2gamma 0.8196; |exact/leading-1| at mR=1e-14 8.35e-12; exponent 0.8192
small a: rho0 = (-2/5) a + (-736/17325) a^3; rho1 = (293/3150) a^2; delta1 = (-80/63) a = -1.26984 a
f0 = 1.44796; exact at a=0.01: f0 1.44808; delta1/a -1.26989
third Zemach moment = 1.523810 R^3; Friar ratio = -1.26984
Z=1, mR=0.05 (mR/a = 6.85): (exact/leading-1)/(a mR) = -1.2708
```
